# Why a Hot, Strongly Coupled Defect Emission Band Broadens as √T

**Question.** A defect whose electronic state is strongly coupled to the lattice emits a broad band instead of a sharp line. Why does the width of this band grow as the square root of temperature when the crystal is hot, and how hot must it be?

**Answer.**

## The mechanism

When the defect changes its charge distribution, the surrounding atoms acquire new equilibrium positions. The energy released in the electronic transition therefore depends on where the atoms are. If this dependence is linear, a spread of atomic positions becomes a proportional spread of photon energies. In a harmonic well at high temperature the mean square displacement is proportional to $T$, so the root mean square displacement, and with it the band width, is proportional to $\sqrt T$.

This account rests on three claims: that the energy gap is linear in the displacement, that quantum mechanics permits the width to be read from the displacement, and that the displacement variance is proportional to $T$. Each has its own conditions.

## The gap between the wells

Let one mass-weighted coordinate $Q$, with momentum $P$ and $[Q,P]=i\hbar$, describe the lattice distortion. Measure $Q$ from the minimum of the excited well, and let the ground well have its minimum at $\Delta Q$. Both wells are harmonic with the same angular frequency $\omega$:

$$H_e=\tfrac12P^2+E_a+\tfrac12\omega^2Q^2,\qquad H_g=\tfrac12P^2+\tfrac12\omega^2(Q-\Delta Q)^2 .$$

Here $E_a$ is the energy difference of the minima. In the difference $D=H_e-H_g$ the kinetic energies cancel. Expanding the square also cancels the terms in $Q^2$:

$$D=E_a-\tfrac12\omega^2\Delta Q^2+\omega^2\Delta Q\,Q=E_a-E_{\rm rel}+cQ,$$

$$E_{\rm rel}=\tfrac12\omega^2\Delta Q^2,\qquad c=\omega^2\Delta Q .$$

The relaxation energy $E_{\rm rel}$ is what the lattice gives up after a vertical transition from $Q=0$ to the ground well. Counted in phonons it is the Huang–Rhys factor

$$S=\frac{E_{\rm rel}}{\hbar\omega}=\frac{\omega\,\Delta Q^2}{2\hbar}.$$

Strong coupling means $S\gg1$.

## From the gap to the band

Assume that the optical matrix element does not depend on $Q$, and that the excited well reaches thermal equilibrium before the photon leaves. With vibrational states $|n\rangle$ of $H_e$, states $|m\rangle$ of $H_g$ and thermal populations $p_n$, the line shape is

$$L(E)=\sum_{n,m}p_n|\langle m|n\rangle|^2\,\delta(E-E_n+E_m).$$

The number of photons emitted per unit energy is proportional to $E^3L(E)$; the width discussed here is that of $L$.

Since the states $|m\rangle$ are complete, the sum over them replaces $E_m$ by $H_g$. Moreover $E_n|n\rangle=H_e|n\rangle$, so $(E_n-H_g)|n\rangle=D|n\rangle$. The first two moments are therefore

$$\overline{E}=\sum_np_n\langle n|(E_n-H_g)|n\rangle=\langle D\rangle,$$

$$\overline{E^2}=\sum_np_n\langle n|(E_n-H_g)^2|n\rangle=\langle D^2\rangle .$$

The second result is the squared norm of $D|n\rangle$, averaged over $n$. No classical picture of frozen atoms has been used. By symmetry $\langle Q\rangle=0$ in the excited well, so the mean photon energy is $E_a-E_{\rm rel}$ and the standard deviation is

$$\sigma_E=c\,\sigma_Q,\qquad \sigma_Q^2=\langle Q^2\rangle .$$

## The displacement variance

For the excited oscillator,

$$[H_e,QP+PQ]=-2i\hbar P^2+2i\hbar\omega^2Q^2 .$$

The expectation value of a commutator with $H_e$ vanishes in an eigenstate of $H_e$. Hence $\langle P^2\rangle=\omega^2\langle Q^2\rangle$: kinetic and potential energy are equal, and $\omega^2\langle Q^2\rangle$ is the whole vibrational energy $\hbar\omega(\bar n+\tfrac12)$.

Put $x=\hbar\omega/2kT$ and $r=e^{-2x}$. The populations are $p_n=(1-r)r^n$, which give $\bar n=r/(1-r)$ and

$$\bar n+\tfrac12=\frac{1+r}{2(1-r)}=\tfrac12\coth x,\qquad \sigma_Q^2=\frac{\hbar}{2\omega}\coth x .$$

Multiplying by $c^2=\omega^4\Delta Q^2$ and using $\Delta Q^2=2\hbar S/\omega$,

$$\boxed{\sigma_E^2=S(\hbar\omega)^2\coth\frac{\hbar\omega}{2kT}}$$

This variance holds in the model for any $S$ and $T$. It has two limits.

- **Cold:** $\coth x\to1$ and $\sigma_E\to\sqrt S\,\hbar\omega$. Zero-point motion gives the band a width that does not depend on temperature.
- **Hot:** $\coth x\to1/x$, so $\sigma_Q^2\to kT/\omega^2$ and

$$\sigma_E^2\to2kT\,E_{\rm rel}.$$

The second limit is the square-root law. Planck's constant has dropped out, as it must when the displacement follows classical equipartition, $\tfrac12\omega^2\sigma_Q^2=\tfrac12kT$.

## How the limit is reached

The ratio of $\sigma_E$ to its square-root law is $\sqrt{x\coth x}$. With $\coth x\approx1/x+x/3$ this is approximately $1+x^2/6$, so the law underestimates the width. The local exponent follows from $d\ln x/d\ln T=-1$ and $d\ln\coth x/dx=-2/\sinh2x$:

$$\frac{d\ln\sigma_E}{d\ln T}=-\frac x2\left(-\frac{2}{\sinh2x}\right)=\frac{x}{\sinh2x}.$$

It rises from zero in the cold limit to $1/2$ in the hot one.

## What strong coupling adds

The variance formula did not need $S\gg1$, but in a cold crystal the width read from a spectrum does. There the mean number of emitted phonons is $E_{\rm rel}/\hbar\omega=S$. If $S\ll1$, the probability of emitting any phonon is at most $S$. Most of the light is then in the zero-phonon line, whose half-maximum width is unrelated to $\sigma_E$.

For $S\gg1$ the envelope of the phonon lines is nearly Gaussian. To see this, take $N$ identical independent oscillators, each displaced by $\Delta Q/\sqrt N$. Their Hamiltonian is unchanged in form by a rotation of the coordinates. One rotated coordinate carries the whole displacement $\Delta Q$, and the others carry none and do not affect the line shape. The band with factor $S$ is therefore the distribution of a sum of $N$ independent energies, each with factor $S/N$. Choosing $N$ close to $S$ makes this a sum of many comparable terms, and the central limit theorem applies. A Gaussian falls to half its maximum at $\pm\sqrt{2\ln2}\,\sigma_E$, so the full width at half maximum (FWHM) is $2\sqrt{2\ln2}\,\sigma_E=2.355\,\sigma_E$.

The remaining asymmetry can be found from the third central moment. On $|n\rangle$ the operator $E_n-H_g-\langle D\rangle$ acts as $cQ$; in general it equals $cQ+(E_n-H_e)$. Hence

$$\mu_3=c^3\langle Q^3\rangle+c^2\sum_np_n\langle n|Q(E_n-H_e)Q|n\rangle .$$

The first term vanishes by symmetry. For the second, $[Q,[H_e,Q]]=\hbar^2$. Written out in the state $|n\rangle$, this says $2\langle QH_eQ\rangle-2E_n\langle Q^2\rangle=\hbar^2$. Each matrix element in the sum is thus $-\hbar^2/2$, and

$$\mu_3=-\tfrac12\hbar^2c^2=-S(\hbar\omega)^3,\qquad \frac{\mu_3}{\sigma_E^3}=-\frac{1}{\sqrt S\,(\coth x)^{3/2}} .$$

The band has its longer tail towards low photon energy, and its skewness shrinks as it warms.

## Is the harmonic variance really the cause?

Keep the gap linear but change the wells: $V_e=aQ^4$ and $V_g=aQ^4-cQ$. The moment argument still gives $\sigma_E=c\,\sigma_Q$. In the classical Boltzmann factor $e^{-aQ^4/kT}$, the substitution $Q=(kT/a)^{1/4}u$ removes the temperature, so $\sigma_Q^2\propto\sqrt T$ and the width grows as $T^{1/4}$.

This was tested by diagonalizing both wells and summing over all lines, with $a=100$ meV/(amu² Å⁴) and the slope $c$ of the example below. Between 1200 and 2400 K the exponent is 0.249 for the quartic wells and 0.493 for the harmonic ones. These temperatures serve as a formal limit, not as operating conditions. A linear gap alone does not give $\sqrt T$; the exponent $1/2$ comes from the harmonic variance.

## A worked case: the yellow band of GaN

Rough values in the regime of carbon on a nitrogen site in GaN are $\hbar\omega=40$ meV, $\Delta Q=1.6$ amu$^{1/2}$ Å and $E_a=2.6$ eV. At 10 K the rms displacement is the zero-point value $\sigma_0=0.2286$ amu$^{1/2}$ Å. Because $\sigma_0^2=\hbar/2\omega$,

$$S=\frac{\Delta Q^2}{4\sigma_0^2}=\frac{1.6^2}{4(0.2286)^2}=12.25,$$

$$E_{\rm rel}=12.25\times40=490\ \text{meV},\qquad c=\frac{2E_{\rm rel}}{\Delta Q}=612\ \frac{\text{meV}}{\text{amu}^{1/2}\,\text{Å}} .$$

The mean photon energy is $2.60-0.49=2.11$ eV. At 300 K the rms displacement is 0.2837 amu$^{1/2}$ Å, so $\sigma_E=612\times0.2837\approx174$ meV. Without intermediate rounding the FWHM, $2.355\,\sigma_E$, is 409 meV, or 0.41 eV. The square-root law gives $2.355\sqrt{2\times25.85\times490}=375$ meV.

| $T$ (K) | FWHM (meV) | $\sqrt T$ law (meV) | local exponent |
|---|---|---|---|
| 10 | 330 | 68 | 0.000 |
| 300 | 409 | 375 | 0.345 |
| 600 | 543 | 530 | 0.453 |

Room temperature is not yet "high" for this mode: $x=1$ falls at 232 K. The standard deviation $\sigma_E$ is 5% above its square-root law at 414 K and 1% above it at 943 K. Half-maximum widths of the smooth envelope drawn through the computed lines are 329, 407 and 540 meV, within 1% of the Gaussian values. The skewness falls in magnitude from 0.286 at 10 K to 0.064 at 600 K.

## What a real band changes

**Several modes.** For independent modes with equal frequencies in both wells, the gap is a sum of independent terms and the variances add:

$$\sigma_E^2=\sum_jE_j\hbar\omega_j\coth x_j\to2kT\sum_jE_j ,$$

where $E_j$ is the relaxation energy of mode $j$. In the hot limit the total relaxation energy is all that matters. At lower temperature its distribution counts: sharing the same 490 meV equally between modes of 30 and 90 meV raises $\sigma_E$ by 11% at 300 K but by 4% at 600 K. The stiff mode is slow to become classical.

**Unequal frequencies.** With stiffnesses $k_e=\omega_e^2$ and $k_g=\omega_g^2$, the gap keeps a quadratic term:

$$D=\text{const}+k_g\Delta Q\,Q+\tfrac12(k_e-k_g)Q^2 .$$

The covariance of $Q$ and $Q^2$ vanishes by symmetry. The variance of $Q^2$ needs $\langle Q^4\rangle$. Ladder operators give $\langle n|Q^4|n\rangle=(\hbar/2\omega_e)^2(6n^2+6n+3)$. The geometric populations give $\langle n(n-1)\rangle=2\bar n^2$, hence $\langle n^2\rangle=2\bar n^2+\bar n$. The average of the bracket is then $3(2\bar n+1)^2$, so $\langle Q^4\rangle=3\sigma_Q^4$ and the variance of $Q^2$ is $2\sigma_Q^4$. Therefore

$$\sigma_E^2=k_g^2\Delta Q^2\sigma_Q^2+\tfrac12(k_e-k_g)^2\sigma_Q^4,$$

with $\sigma_Q$ taken in the excited well, where the emission starts. When hot, $\sigma_Q^2=kT/k_e$. The first term keeps the square-root law and multiplies the width by $\omega_g/\omega_e$. The second would in the end make the width linear in $T$. Lowering the excited-state phonon energy to 36 meV, with all else fixed, raises $\sigma_E$ by 9.5% at 300 K and 10.7% at 600 K. The quadratic term supplies only about 0.1% of the variance at 600 K, so the growth linear in $T$ plays no part here. The increase runs from $\sqrt{\omega_g/\omega_e}$, or 5.4%, in the cold limit to $\omega_g/\omega_e$, or 11%, in the hot one. Between 300 and 600 K the two increases are nearly equal, so in this range the change is mainly one of prefactor; the small difference between them arises because the softer mode becomes classical at a lower temperature.

**Free electrons.** In n-type GaN at room temperature and above, the initial state of this band includes an electron from the conduction band; at low temperature the electron sits on a shallow donor instead. The estimate below needs an electron density well under the effective density of states, about $2\times10^{18}$ cm$^{-3}$ at 300 K for a mass of $0.2\,m_e$; at $10^{19}$ cm$^{-3}$ the electron variance at 300 K is already $2.5(kT)^2$. For a nondegenerate parabolic band the energy $\varepsilon$ has weight $\sqrt\varepsilon\,e^{-\varepsilon/kT}$, for which $\langle\varepsilon\rangle=\tfrac32kT$ and $\langle\varepsilon^2\rangle=\tfrac{15}{4}(kT)^2$. If the transition probability does not depend on $\varepsilon$, this adds $\tfrac32(kT)^2$ to the variance. The standard deviation grows by 1.6% at 300 K and 3.7% at 600 K, while its local exponent at 600 K rises from 0.453 to 0.492. An exponent close to $1/2$ is therefore not, by itself, proof that the lattice has become classical.

**The spectrum as recorded.** Leaving the factor $E^3$ in the spectrum lowers its standard deviation by about 3% at both temperatures. It also moves the band up in energy by about $3\sigma_E^2/\overline E\approx0.04$ eV at 300 K. For photon counts per unit energy, dividing it out recovers the width treated here. A spectrum counted per unit wavelength carries a further factor $E^2$, and with $E^5$ the standard deviation is about 4% low; a spectrum of power rather than photon number carries one more factor of $E$.

Measured yellow bands lie roughly near 2.2 eV with a room-temperature width of roughly 0.4 eV. The model, whose mean of 2.11 eV is raised by about 0.04 eV when the factor $E^3$ is kept, is close to both, but its parameters were chosen in that regime, so the agreement is not independent evidence. Of the departures sized here, the mode distribution and the softer excited well matter most at 300 K, each by about a tenth of the width. Static disorder, anharmonic wells and thermal quenching have not been sized. Disorder independent of the lattice motion adds a constant to the variance and so lowers the apparent exponent. Quenching may remove the light before the square-root regime is reached.

The numerical output below lists the values for all three temperatures.

## Numbers as computed

```
phonon energy = 40.0 meV
well displacement = 1.60 amu^1/2 A
energy difference of minima = 2.600 eV
Huang-Rhys factor S = 12.25
relaxation energy = 489.9 meV
gap slope = 612.4 meV/(amu^1/2 A)
T at which x = 1: 232 K
10 K: kT = 0.86 meV, coth x = 1.0000
10 K: rms displacement = 0.2286 amu^1/2 A
10 K: sigma_E from lines = 140.0 meV
10 K: FWHM, Gaussian formula = 329.7 meV
10 K: FWHM, line envelope = 329.2 meV
10 K: FWHM, sqrt(T) law = 68.4 meV
10 K: local exponent = 0.000
10 K: skewness = -0.286
300 K: kT = 25.85 meV, coth x = 1.5407
300 K: rms displacement = 0.2837 amu^1/2 A
300 K: sigma_E from lines = 173.8 meV
300 K: FWHM, Gaussian formula = 409.2 meV
300 K: FWHM, line envelope = 406.6 meV
300 K: FWHM, sqrt(T) law = 374.8 meV
300 K: local exponent = 0.345
300 K: skewness = -0.149
600 K: kT = 51.70 meV, coth x = 2.7129
600 K: rms displacement = 0.3765 amu^1/2 A
600 K: sigma_E from lines = 230.6 meV
600 K: FWHM, Gaussian formula = 543.0 meV
600 K: FWHM, line envelope = 540.2 meV
600 K: FWHM, sqrt(T) law = 530.0 meV
600 K: local exponent = 0.453
600 K: skewness = -0.064
mean photon energy = 2.110 eV
exact width 5% above sqrt(T) law at 414 K
exact width 1% above sqrt(T) law at 943 K
exponent 1200-2400 K, harmonic wells = 0.493
exponent 1200-2400 K, quartic wells = 0.249
softer excited well: phonon energy = 36.0 meV
two-mode case: 30 and 90 meV
300 K, sigma change, softer excited well: +9.5 %
300 K, sigma change, photon energy cubed: -2.7 %
300 K, sigma change, two modes: +11.4 %
300 K, sigma change, free electrons: +1.6 %
300 K, quadratic share of variance: 0.068 %
300 K, exponent with free electrons: 0.366
600 K, sigma change, softer excited well: +10.7 %
600 K, sigma change, photon energy cubed: -2.6 %
600 K, sigma change, two modes: +4.0 %
600 K, sigma change, free electrons: +3.7 %
600 K, quadratic share of variance: 0.122 %
600 K, exponent with free electrons: 0.492
```
